# Intraband high harmonics of a driven Bloch electron

## Premises

**Student:** A sinusoidal force on an electron gives a sinusoidal velocity. If the electron stays in one band and never collides with anything, where are harmonics supposed to come from?

**Lecturer:** Your first sentence assumes that velocity is proportional to momentum. In a band the wave number responds linearly to the force, while the velocity is a periodic function of the wave number. We can derive both facts, and the spectrum, from four premises. We use SI units.

1. The crystal is an infinite chain of identical sites with period $a$ along $z$; in a superlattice a site is a quantum well. Each site $\ell$ carries one orbital $|\ell\rangle$. The orbitals are orthonormal, and position is diagonal in them: $\hat z|\ell\rangle=\ell a|\ell\rangle$. Motion perpendicular to $z$ separates from the motion along the chain.
2. Neighbouring sites are coupled by the matrix element $-\Delta/4$, with $\Delta>0$. There are no other couplings, and the site energy without the field is zero.
3. The electrons are independent, have charge $-e$ with $e>0$, and do not scatter.
4. The field inside the crystal is classical, prescribed, uniform and directed along $z$.

We describe the field by its vector potential:

$$A(t)=\frac{E_0}{\omega}\sin\omega t,\qquad E(t)=-\frac{dA}{dt}=-E_0\cos\omega t,\qquad E_0>0. \tag{1}$$

With this choice of phase the force on the electron is $-eE=+eE_0\cos\omega t$.

**Student:** Then you have excluded transitions to other bands by decree.

**Lecturer:** Yes. One orbital per site gives one band, and that is the meaning of "intraband" here. The four premises are the range of validity of what follows. Within them we make no expansion in the field strength.

## The wave number and the velocity

**Student:** The potential energy $eE(t)z$ is not periodic in $z$. Why should the electron still have a wave number?

**Lecturer:** We can solve the Schrödinger equation and see. For a state $\sum_\ell c_\ell(t)|\ell\rangle$ the premises give

$$i\hbar\,\frac{dc_\ell}{dt}=-\frac{\Delta}{4}\left(c_{\ell+1}+c_{\ell-1}\right)+eE(t)\,\ell a\,c_\ell . \tag{2}$$

Try a Bloch wave whose wave number and phase both depend on time:

$$c_\ell(t)=\exp\left[ik(t)\,\ell a-i\varphi(t)\right]. \tag{3}$$

Then $c_{\ell+1}+c_{\ell-1}=2\cos(ka)\,c_\ell$. Dividing (2) by $c_\ell$ leaves

$$-\hbar\dot k\,\ell a+\hbar\dot\varphi=-\frac{\Delta}{2}\cos ka+eE\,\ell a .$$

This must hold for every $\ell$, so the terms proportional to $\ell$ and the terms independent of $\ell$ balance separately:

$$\hbar\dot k=-eE(t),\qquad \hbar\dot\varphi=\varepsilon(k),\qquad \varepsilon(k)=-\frac{\Delta}{2}\cos ka . \tag{4}$$

The function $\varepsilon(k)$ is the band, and its full width is $\Delta$. Since $E=-dA/dt$, the first equation integrates to

$$\hbar k(t)=\hbar k_0+eA(t). \tag{5}$$

The constant $k_0$ is the wave number at the instants when $A=0$. Your nonperiodic potential adds a phase that is linear in $\ell$, and such a phase turns one Bloch wave into another.

**Student:** In a strong field that $k(t)$ leaves the Brillouin zone. Don't we have to add Bragg reflections by hand?

**Lecturer:** No. The wave numbers $k$ and $k+2\pi/a$ give the same amplitudes in (3). Leaving the zone at one edge and entering it at the other is already contained in the solution, so we may let $k$ run over all real values.

**Student:** And next you will use the group velocity, which is a formula for a crystal without a field.

**Lecturer:** We use the velocity operator $\hat v=(i/\hbar)[\hat H,\hat z]$, with $\hat H$ the Hamiltonian of (2). The field term is proportional to $\hat z$ and drops out of the commutator. For the hopping terms, the commutator of $|\ell\rangle\langle\ell+1|$ with $\hat z$ is $a|\ell\rangle\langle\ell+1|$, and the reverse hop acquires $-a$ in place of $a$. Hence

$$(\hat v c)_\ell=-\frac{i\Delta a}{4\hbar}\left(c_{\ell+1}-c_{\ell-1}\right).$$

For the wave (3) the bracket is $2i\sin(ka)\,c_\ell$. The wave is therefore an eigenvector of $\hat v$ at each instant, with eigenvalue

$$v=v_m\sin ka,\qquad v_m=\frac{\Delta a}{2\hbar}. \tag{6}$$

This equals $\hbar^{-1}d\varepsilon/dk$, so the group velocity formula holds with the field on. Now insert (1) and (5), and define the Bloch frequency at the peak field and its ratio to the driving frequency:

$$\omega_B=\frac{eE_0a}{\hbar},\qquad \beta=\frac{\omega_B}{\omega}.$$

The result is

$$v(t)=v_m\sin\left(k_0a+\beta\sin\omega t\right). \tag{7}$$

The parameter $\beta$ is the amplitude with which $ka$ swings about $k_0a$.

## The harmonics

**Student:** A sine of a sine is periodic, but I cannot read a spectrum from it.

**Lecturer:** Put $\theta=\omega t$ and expand the smooth periodic function $e^{i\beta\sin\theta}$ in its Fourier series:

$$e^{i\beta\sin\theta}=\sum_{N=-\infty}^{\infty}J_N(\beta)\,e^{iN\theta},\qquad J_N(\beta)=\frac{1}{2\pi}\int_{-\pi}^{\pi}e^{i(\beta\sin\theta-N\theta)}\,d\theta . \tag{8}$$

The integral is Bessel's integral for the Bessel function of the first kind. The substitution $\theta\to-\theta$ turns it into its complex conjugate, so $J_N$ is real. The substitution $\theta\to\pi-\theta$ shows that $J_{-N}=(-1)^NJ_N$.

Combine the terms $N$ and $-N$. For even $N$ they add to $2J_N\cos N\theta$, and for odd $N$ to $2iJ_N\sin N\theta$. The real and imaginary parts of (8) are then

$$\cos(\beta\sin\theta)=J_0(\beta)+2\sum_{n=1}^{\infty}J_{2n}(\beta)\cos 2n\theta ,$$

$$\sin(\beta\sin\theta)=2\sum_{n=0}^{\infty}J_{2n+1}(\beta)\sin(2n+1)\theta . \tag{9}$$

The addition theorem for the sine, applied to (7), gives

$$v(t)=v_m\sin k_0a\left[J_0(\beta)+2\sum_{n=1}^{\infty}J_{2n}(\beta)\cos 2n\omega t\right]+2v_m\cos k_0a\sum_{n=0}^{\infty}J_{2n+1}(\beta)\sin(2n+1)\omega t . \tag{10}$$

For an electron that starts at the bottom of the band, $k_0=0$, the first part vanishes. With $2v_m=\Delta a/\hbar$ we obtain

$$\boxed{\,v(t)=\frac{\Delta a}{\hbar}\sum_{n=0}^{\infty}J_{2n+1}\!\left(\frac{\omega_B}{\omega}\right)\sin(2n+1)\omega t\,} \tag{11}$$

**Student:** Why did the even harmonics disappear?

**Lecturer:** Half a period later $A$ has changed sign. For $k_0=0$ the wave number changes sign with it, and so does the velocity, because $v$ is odd in $k$. Thus $v(t+\pi/\omega)=-v(t)$. A harmonic of order $N$ is multiplied by $(-1)^N$ under this shift, so the even orders must be absent. An electron with $\sin k_0a\neq0$ lacks this symmetry, and (10) gives its even harmonics.

**Student:** I still want my sinusoidal velocity back when the field is weak.

**Lecturer:** Expand $\sin(\beta\sin\theta)$ to first order in $\beta$. Comparison with (9) gives $J_1=\beta/2$ at this order and no higher harmonics. Then (11) becomes

$$v=\frac{\Delta a}{\hbar}\,\frac{eE_0a}{2\hbar\omega}\sin\omega t=\frac{eE_0}{m^*\omega}\sin\omega t,\qquad m^*=\frac{2\hbar^2}{\Delta a^2}.$$

Here $m^*$ is the effective mass $\hbar^2/\varepsilon''(0)$ at the band bottom, and this velocity solves Newton's equation $m^*\dot v=eE_0\cos\omega t$. Your picture is the limit in which $k$ stays in the parabolic part of the band.

## The cut-off

**Student:** The sum in (11) runs to infinity. What entitles you to speak of a cut-off?

**Lecturer:** The coefficients behave differently on the two sides of $N=\beta$. Take $N>0$ and consider the phase $\Phi(\theta)=\beta\sin\theta-N\theta$ in Bessel's integral. It is stationary where $\beta\cos\theta=N$, that is, where

$$N\omega=\omega_B\cos\omega t . \tag{12}$$

The right side is $d(ka)/dt$, the instantaneous rate at which the argument of the sine in (7) advances.

For $N<\beta$ there are two stationary points, $\pm\theta_s$, with $\theta_s=\arccos(N/\beta)$. At these points $\Phi''=\mp\sqrt{\beta^2-N^2}$. For large $\beta$ at fixed $N/\beta<1$, the method of stationary phase assigns them the contributions

$$\frac{1}{2\pi}\sqrt{\frac{2\pi}{|\Phi''|}}\;e^{\pm i\left[\Phi(\theta_s)-\pi/4\right]} .$$

Their sum is

$$J_N(\beta)\simeq\sqrt{\frac{2}{\pi}}\;\frac{\cos\left[\sqrt{\beta^2-N^2}-N\arccos(N/\beta)-\pi/4\right]}{(\beta^2-N^2)^{1/4}} . \tag{13}$$

The envelope is of order $\beta^{-1/2}$ and does not decrease with $N$. This is the plateau. The cosine is the interference of the two instants in each cycle at which (12) is met, and it makes the individual lines uneven.

**Student:** For $N>\beta$ there is no real stationary point. That tells me that your approximation has nothing to work with. It doesn't tell me that the coefficient is small.

**Lecturer:** Then we prove an inequality. The integrand in (8) is an entire function of $\theta$ with period $2\pi$. By Cauchy's theorem we may move the path to $\theta-i\eta$ with $\eta>0$, since the two vertical segments cancel by periodicity. On the new path

$$\sin(\theta-i\eta)=\sin\theta\cosh\eta-i\cos\theta\sinh\eta ,$$

so the modulus of the integrand is $\exp(\beta\cos\theta\sinh\eta-N\eta)$. Its largest value is at $\theta=0$, and therefore

$$|J_N(\beta)|\le\exp(\beta\sinh\eta-N\eta).$$

We are free to choose $\eta$. For $N>\beta$ the exponent is smallest at $\cosh\eta=N/\beta$, which gives

$$|J_N(\beta)|\le e^{-\beta(\eta\cosh\eta-\sinh\eta)}=\exp\left[\sqrt{N^2-\beta^2}-N\,\mathrm{arcosh}\frac{N}{\beta}\right]. \tag{14}$$

The function $\eta\cosh\eta-\sinh\eta$ vanishes at $\eta=0$ and has the positive derivative $\eta\sinh\eta$, so it is positive. At any fixed ratio $N/\beta>1$ the coefficient is thus exponentially small in $\beta$, whereas below $N=\beta$ the envelope falls as $\beta^{-1/2}$.

**Student:** How far beyond $\beta$ must I go before that exponential takes effect?

**Lecturer:** To leading order in small $\eta$ we have $N-\beta=\beta\eta^2/2$ and $\eta\cosh\eta-\sinh\eta=\eta^3/3$. Eliminating $\eta$ turns the exponent of (14) into

$$-\frac{2\sqrt2}{3}\,\frac{(N-\beta)^{3/2}}{\beta^{1/2}} .$$

The bound has fallen by a prescribed factor once $N-\beta$ reaches a fixed multiple of $\beta^{1/3}$. Relative to $\beta$ this margin shrinks as $\beta^{-2/3}$. For $\beta\gg1$ the cut-off order and the cut-off photon energy are therefore

$$\boxed{\,N_c\simeq\frac{\omega_B}{\omega}=\frac{eE_0a}{\hbar\omega},\qquad N_c\,\hbar\omega\simeq eE_0a\,} \tag{15}$$

Both are linear in the field amplitude, and the cut-off energy is independent of the driving frequency.

**Student:** The bandwidth has dropped out. With a large enough field you predict photons of energy greater than $\Delta$ from a band that is $\Delta$ wide.

**Lecturer:** The band energy is the hopping part of the Hamiltonian. Equation (2) also contains the field term, which puts neighbouring sites at energies differing by $e|E(t)|a$. The velocity operator connects neighbouring sites, and (12) says that a harmonic is generated when its photon energy matches this step. The largest step is $eE_0a$, and $\Delta$ places no limit on it. The bandwidth enters (11) as a common factor of all the amplitudes.

**Student:** Then the cut-off depends on your premise about neighbours.

**Lecturer:** Its coefficient does. Suppose we add a coupling $-\Delta_2/4$ between second neighbours. The steps leading to (4) and (6) then add $-(\Delta_2/2)\cos 2ka$ to the band and $(\Delta_2a/\hbar)\sin 2ka$ to the velocity, while (5) is unchanged. The new term has the expansion (9) with $2\beta$ in place of $\beta$, so its own cut-off is at $2\omega_B/\omega$, again linear in the field. From here on we return to premise 2.

## The drift

**Student:** I have read that the drift vanishes when $J_0(\omega_B/\omega)=0$. But (11) has no constant term for any field, so the condition seems empty.

**Lecturer:** For $k_0=0$ it is empty. Its content lies in the other initial states. Averaging (10) over one period gives the drift velocity

$$\bar v=v_m\,J_0(\beta)\sin k_0a . \tag{16}$$

Without the field the electron would move at $v_m\sin k_0a$. The drive multiplies that velocity by $J_0(\beta)$, and reverses it where $J_0$ is negative. The drift vanishes for every $k_0$ at once if and only if

$$\boxed{\,J_0\!\left(\frac{\omega_B}{\omega}\right)=0\,} \tag{17}$$

The first zero lies at $\omega_B/\omega$ = 2.405.

**Student:** Does the way I switch the field on matter?

**Lecturer:** It determines $k_0$. Equation (5) holds for any $A(t)$. If $A$ starts from zero and goes over continuously into the sinusoid (1), then $k_0$ is the wave number before the pulse. If the field of (1) is switched on abruptly at a time $t_1$, then $k_0a=k(t_1)a-\beta\sin\omega t_1$, and an electron taken from the band bottom can acquire a drift. Condition (17) removes the drift in both cases.

**Student:** A wave packet can have zero mean velocity and still spread.

**Lecturer:** To settle that we need the phase $\varphi$. After one period $k$ has returned to $k_0$, and by (4) the phase has grown by $2\pi\bar\varepsilon/\hbar\omega$, where $\bar\varepsilon$ is the cycle average of the band energy. The addition theorem for the cosine and the two series in (9) give

$$\bar\varepsilon(k_0)=-\frac{\Delta}{2}\,\overline{\cos(k_0a+\beta\sin\omega t)}=-\frac{\Delta}{2}\,J_0(\beta)\cos k_0a . \tag{18}$$

Any normalisable initial state is a superposition

$$c_\ell(0)=\int_{-\pi/a}^{\pi/a}g(k_0)\,e^{ik_0\ell a}\,dk_0 .$$

Because (2) is linear, one period multiplies $g(k_0)$ by $\exp[-2\pi i\bar\varepsilon(k_0)/\hbar\omega]$. Observed at whole periods, the packet evolves as in an undriven band with $\Delta$ replaced by $\Delta J_0(\beta)$. At a zero of $J_0$ the factor is 1 for every $k_0$, so the profile of each packet along $z$ returns to its initial form after each period. This is dynamic localisation. Within the period the electron still moves according to (7), so the harmonics remain.

## Many electrons and their radiation

**Student:** A sample contains a distribution of $k_0$. Won't the average wash the harmonics out?

**Lecturer:** All components are shifted in $k$ by the same amount, so they remain orthogonal, and each is an eigenvector of $\hat v$. The mean velocity of a packet or of a statistical mixture is therefore the average of (10) over the distribution of $k_0$. Let that distribution be even in $k_0$. Then $\langle\sin k_0a\rangle=0$, the drift and the even harmonics cancel, and

$$\langle v(t)\rangle=C\,\frac{\Delta a}{\hbar}\sum_{n=0}^{\infty}J_{2n+1}(\beta)\sin(2n+1)\omega t,\qquad C=\langle\cos k_0a\rangle . \tag{19}$$

Every harmonic is multiplied by the same factor, so the shape of the spectrum survives whenever $C\neq0$. A uniformly filled band has $C=0$ and carries no current.

For a nondegenerate gas at temperature $T$ before the pulse, with $A$ rising from zero, the distribution is proportional to $\exp(x\cos k_0a)$, where $x=\Delta/2k_BT$. The integral representation of the modified Bessel functions $I_0$ and $I_1$ gives, with $q=k_0a$,

$$C=\frac{\int_{-\pi}^{\pi}\cos q\;e^{x\cos q}\,dq}{\int_{-\pi}^{\pi}e^{x\cos q}\,dq}=\frac{I_1(x)}{I_0(x)} . \tag{20}$$

**Student:** That is still a velocity. What is radiated?

**Lecturer:** For that we add a premise: $N_e$ electrons occupy a region small compared with the emitted wavelengths, and their mean current radiates into vacuum as a point dipole. The second time derivative of the dipole moment is $-eN_e\,d\langle v\rangle/dt$. Larmor's formula gives the power as the square of this quantity divided by $6\pi\epsilon_0c^3$, where $c$ is the speed of light.

Differentiation multiplies the amplitude of harmonic $N$ by $N\omega$. In the cycle average the products of different harmonics vanish, and each squared cosine gives $1/2$. For odd $N$ the power is therefore

$$P_N=\frac{1}{12\pi\epsilon_0c^3}\left(\frac{eN_eC\Delta a\,\omega}{\hbar}\right)^2N^2J_N^2(\beta),\qquad \frac{P_N}{P_1}=\frac{N^2J_N^2(\beta)}{J_1^2(\beta)}, \tag{21}$$

the ratio being defined when $P_1\neq0$. The factor $N^2$ favours the upper end of the plateau, and beyond it the exponential in (14) overcomes this factor.

## A miniband in a terahertz field

**Student:** What does this amount to for a superlattice?

**Lecturer:** Take a model of the lowest miniband of a GaAs/AlGaAs superlattice that obeys our premises, with an assumed period of 10 nm and an assumed miniband width of 15 meV. The results belong to this model. Drive it along the growth axis at $\omega/2\pi$ = 0.5 THz, with an amplitude of 20 kV/cm inside the structure.

The driving photon energy is $\hbar\omega$ = 2.07 meV, and the peak energy step between wells is $eE_0a$ = 20 meV, which exceeds the miniband width. Their ratio is $\beta$ = 9.67, and the cut-off frequency is $\omega_B/2\pi$ = 4.84 THz. The largest band velocity is $v_m$ = 114 km/s. Equations (11), (21) and (14) give the following lines for $k_0=0$.

| Order $N$ | $J_N(\beta)$ | Velocity amplitude $2v_mJ_N$ (km/s) | $P_N/P_1$ | Bound (14) |
|---|---|---|---|---|
| 1 | 0.123 | 28.1 | 1 | – |
| 3 | −0.0223 | −5.08 | 0.295 | – |
| 5 | −0.191 | −43.5 | 60.1 | – |
| 7 | 0.266 | 60.6 | 228 | – |
| 9 | 0.271 | 61.7 | 392 | – |
| 11 | 0.101 | 22.9 | 80.7 | 0.631 |
| 13 | 0.0214 | 4.89 | 5.12 | 0.164 |
| 15 | 0.00306 | 0.697 | 0.139 | 0.0264 |
| 17 | 3.16 × 10⁻⁴ | 0.0720 | 0.00190 | 0.00300 |

**Student:** The third harmonic is weaker than the eleventh, although the eleventh is beyond your cut-off.

**Lecturer:** The third lies near a node of the interference factor in (13), whose value for $N=3$ is −0.069. Of the tabulated lines the ninth, the last odd order below $\beta$, radiates the most power. From there the power falls at each step, and at the seventeenth it is smaller by a factor of 2.1 × 10⁵.

For a nondegenerate gas at 77 K, equation (20) gives $C$ = 0.491. This multiplies every velocity amplitude in the table and leaves the power ratios unchanged.

**Student:** And the drift?

**Lecturer:** An electron with $k_0a=\pi/2$ moves at $v_m$ without the field. In this field (16) gives it a drift of −24.9 km/s, in the opposite direction. If we lower the amplitude at the same frequency to 4.97 kV/cm, then $\omega_B/\omega$ reaches the first zero of $J_0$. The drift then vanishes for every $k_0$, and the profile along $z$ of every wave packet in the miniband returns to its initial form once every 2 ps.